# Voltage division in a ferroelectric gate stack with unequal areas

**Problem.** A transistor gate stack consists of a ferroelectric capacitor on top of a metal-oxide-semiconductor (MOS) capacitor. The metal between them is floating: no wire is attached to it. The two capacitors have the same capacitance per unit area. A voltage \(V\) is applied between the gate and the silicon body. What fraction of \(V\) falls across the ferroelectric when both capacitors have the same area? What does this fraction become when the ferroelectric, together with the gate electrode on it, is patterned to one fifth of that area, while the MOS area, both layer thicknesses and \(V\) stay fixed?

Both capacitors are treated as linear, with positive capacitance. The ferroelectric is unpoled and does not switch, the floating metal starts with no net charge, and fringing fields are neglected. The voltage \(V\) is counted from flat band, the gate voltage at which the silicon bands are level and the stack carries no charge.

For numbers, take \(V=1.2\) V, a ferroelectric of thickness 20 nm and linear relative permittivity 30, an oxide of relative permittivity 3.9, and a MOS area of 1 µm².

## A tempting solution

Capacitors in series carry the same charge. The displacement field \(D\), which is the charge per unit area on the plates, is therefore the same in both layers. If \(c\) is the common capacitance per area, then

\[
V_F=\frac{D}{c},\qquad V_M=\frac{D}{c},
\]

so \(V_F=V_M\) and the ferroelectric takes half the voltage. The area has cancelled. Shrinking the ferroelectric changes nothing, and its voltage remains 0.6 V.

## Where it fails

The first sentence is right and the second does not follow from it. Series capacitors share the same total charge. They share the same charge per area only if their areas are equal.

Continuity of \(D\) holds at an interface that carries no free charge. If the ferroelectric lay directly on the oxide, it would hold under the covered region, and the argument would be correct there, except within about a film thickness of the edge, where field lines spread sideways. The floating metal changes this. It has free charge on its upper face and on its lower face, and this charge can move sideways. Neutrality constrains the sum of the two charges, not their densities.

The numbers expose the contradiction. The capacitance per area is

\[
c=\frac{\varepsilon_0\varepsilon_F}{t_F}=1.328\ \mu\mathrm{F/cm^2}.
\]

An oxide with the same value has thickness \(20\times3.9/30=2.6\) nm. The total capacitances are therefore 13.28 fF for the MOS capacitor (1 µm²) and 2.656 fF for the small ferroelectric (0.2 µm²). With 0.6 V across each, the lower face of the floating metal would carry \(13.28\times0.6=7.97\) fC and the upper face \(-2.656\times0.6=-1.59\) fC. The metal would hold a net charge of about 6.4 fC, although no charge was ever supplied to it.

## The right solution

Let \(A_F\) and \(A_M\) be the two areas and \(c_F\) and \(c_M\) the capacitances per area, kept distinct for the moment. The total capacitances are

\[
C_F=c_FA_F,\qquad C_M=c_MA_M .
\]

Set the silicon body at zero potential, the gate at \(V\) and the floating metal at \(\phi\). Then \(V_F=V-\phi\) and \(V_M=\phi\).

For positive \(V\), the upper face of the floating metal looks toward the more positive gate and carries \(-C_F(V-\phi)\). The lower face looks toward the body and carries \(+C_M\phi\). The metal is neutral, so

\[
-C_F(V-\phi)+C_M\phi=0
\quad\Longrightarrow\quad
C_FV_F=C_MV_M .
\]

Now insert \(V_M=V-V_F\):

\[
C_FV_F=C_MV-C_MV_F
\quad\Longrightarrow\quad
(C_F+C_M)V_F=C_MV .
\]

The ferroelectric share is therefore

\[
\frac{V_F}{V}=\frac{C_M}{C_F+C_M}=\frac{c_MA_M}{c_FA_F+c_MA_M}.
\]

The smaller capacitor takes the larger voltage, because it needs more voltage to hold the same charge. For \(c_F=c_M\), divide numerator and denominator by \(c_FA_F\) and write \(k=A_M/A_F\):

\[
\frac{V_F}{V}=\frac{k}{1+k}.
\]

Equal areas mean \(k=1\) and a share of \(1/2\). The shrunken ferroelectric has \(k=5\) and a share of

\[
\frac{5}{1+5}=\frac56 .
\]

The result is a ratio of capacitances, so it does not depend on whether they are expressed in SI or Gaussian units.

The field energy restates the same condition. For a trial potential \(\phi\) of the metal, with the gate held at \(V\), the field energy is

\[
W(\phi)=\tfrac12C_F(V-\phi)^2+\tfrac12C_M\phi^2,
\qquad
\frac{dW}{d\phi}=-C_F(V-\phi)+C_M\phi .
\]

The derivative is the net charge on the metal. It vanishes at the neutral state, and the second derivative \(C_F+C_M\) is positive, so the neutral state is the minimum of \(W\). This does not make it the state the stack relaxes to: \(W\) leaves out the work of the voltage source. If charge can reach the metal from the body, the quantity to minimize is \(W-VC_F(V-\phi)\), with its minimum at \(\phi=0\); if it comes from the gate, it is \(W-VC_M\phi\), with its minimum at \(\phi=V\). The metal stays neutral only because it is isolated.

## Reading the result

With 1.2 V on the gate, the ferroelectric voltage rises from 0.6 V to 1.0 V, a factor of \(5/3\). The MOS voltage falls from 0.6 V to 0.2 V, a factor of 3. The charge on each capacitor also falls by 3, from 7.97 fC to \(13.28\times0.2=2.66\) fC.

The charge densities show what the floating metal does. After the shrink, the ferroelectric carries 1.328 µC/cm² and the MOS capacitor 0.266 µC/cm². Their ratio is 5, the area ratio: the same charge is spread over five times the area on the MOS side.

A fivefold change of area does not produce a fivefold change of voltage, since \(V_F\) cannot exceed \(V\) in this model. As \(k\to\infty\) the share tends to 1, so the gain over equal areas stays below a factor of 2. To reach a chosen share \(s\), solve \(s=k/(1+k)\) for \(k\), which gives \(k=s/(1-s)\). A share of 0.9 needs \(k=9\). If the MOS capacitor is shrunk fivefold instead, \(k=1/5\) and the ferroelectric share drops to \(1/6\).

**Thickness instead of area.** Making the ferroelectric five times thicker at equal areas also reduces \(C_F\) fivefold, so it also gives the share \(5/6\). The field inside the ferroelectric, however, behaves differently. Starting from \(V/(2t_F)\), the two changes lead to

\[
E_{\text{area}}=\frac{5V/6}{t_F}=\frac53\,\frac{V}{2t_F},
\qquad
E_{\text{thick}}=\frac{5V/6}{5t_F}=\frac13\,\frac{V}{2t_F}.
\]

Shrinking the area raises the field by \(5/3\), while thickening the layer lowers it by 3. Since polarization responds to the field, equal voltage shares do not mean equal action on the ferroelectric.

**Relief of the oxide.** In the example, the ferroelectric field rises from 0.30 to 0.50 MV/cm, and the oxide field falls from 2.31 to 0.77 MV/cm. Suppose the ferroelectric is to reach 1 MV/cm, a rough coercive field, which takes 2.0 V across 20 nm. The linear model then requires:

- at equal areas, a gate voltage of 4.0 V, with 2.0 V across the oxide, or 7.7 MV/cm;
- with the small ferroelectric, a gate voltage of \(2.0\times6/5=2.4\) V, with 0.4 V across the oxide, or 1.5 MV/cm.

The first oxide field is close to a rough breakdown limit of 10 MV/cm, and the second is far below it. These figures count only the linear charge. The coercive field marks the middle of switching rather than its start. If an unpoled film with a rough remanent polarization of 15 µC/cm² has flipped half of its opposed domains at 1 MV/cm, it carries an extra 7.5 µC/cm². The gate then needs 9.6 V with 29 MV/cm in the oxide at equal areas, and 3.5 V with 5.9 MV/cm for the small ferroelectric. The equal-area figure is formal: 29 MV/cm is about three times the breakdown limit, so the oxide would conduct and the metal would not stay neutral.

## When the metal is charged or the ferroelectric switches

Let the metal hold a free charge \(Q_0\), and let the ferroelectric have a polarization \(P\), directed from gate to metal, in addition to its linear response. The displacement in the ferroelectric is then \(c_FV_F+P\), and the upper face of the metal carries \(-A_F(c_FV_F+P)\). The sum of the two face charges is now \(Q_0\):

\[
C_M(V-V_F)-C_FV_F-A_FP=Q_0 .
\]

Collecting the terms in \(V_F\) gives

\[
V_F=\frac{C_MV-A_FP-Q_0}{C_F+C_M}.
\]

Both terms shift the voltage by an amount that does not scale with \(V\), so a fixed share no longer exists. If an initial polarization is already compensated by charge on the metal, \(P\) stands for the change since then.

Take a rough remanent polarization of 15 µC/cm². Complete reversal changes \(P\) by 30 µC/cm². One percent of this, 0.30 µC/cm² over 0.2 µm², is 0.60 fC. Divided by \(C_F+C_M=15.94\) fF, it lowers \(V_F\) by 0.038 V, and the share from 0.833 to 0.802.

For complete reversal the formula gives a drop of 3.8 V, more than the entire gate voltage. This is not a prediction of the final voltage. It shows that the stack cannot supply the charge: even with no voltage left across the ferroelectric, the reversal needs 60 fC on the MOS capacitor if the initial polarization was compensated by charge on the metal, which would take \(60/13.28=4.5\) V across it. With a neutral metal the final state needs half of this, 30 fC and 2.3 V, still more than the gate voltage. The value \(5/6\) therefore describes the response before switching, not a switching event. Whether 0.5 MV/cm lies before switching depends on how widely the coercive fields are spread. For an unpoled film with a Gaussian spread of 0.1, 0.2 or 0.3 MV/cm around 1 MV/cm, the share at 1.2 V is 0.833, 0.824 or 0.775.

Leakage changes \(Q_0\). A rough tunnelling estimate for the 2.6 nm oxide, with metal-like electrodes, a 3.5 eV barrier and a tunnelling mass of 0.4 electron masses, gives about \(2\times10^{-5}\) A/cm² at 0.2 V. The metal then drifts by about \(10^{-5}\) V during a 1 µs pulse and by 10 mV in about 1 ms. The estimate is uncertain by orders of magnitude: a mass of 0.5 lowers the current about 50-fold, a mass of 0.3 raises it about 80-fold, and a 4.2 eV barrier, closer to that for a Fermi level near the valence band of p-type silicon, lowers it about 20-fold. Leakage through the ferroelectric is not included. Under a voltage held long enough for \(Q_0\) to become steady, the currents through the two layers must be equal. The division is then set by their conduction, not by their capacitances.

## What the silicon and the edges change

The MOS capacitor was given the capacitance of its oxide. Part of the voltage, \(\psi\), bends the bands in the silicon. If \(\sigma\) is the MOS charge density, the oxide takes \(\sigma/c\) and the ferroelectric, with a density \(k\) times larger, takes \(k\sigma/c\). Hence

\[
V=\psi+(1+k)\frac{\sigma}{c},
\qquad
\frac{V_F}{V}=\frac{k\sigma/c}{V}=\frac{k}{1+k}\left(1-\frac{\psi}{V}\right).
\]

To find \(\psi\), take p-type silicon in accumulation, where the gate is negative and holes gather at the surface. All signs in the stack reverse, and magnitudes are used below. Let \(u=e\psi(x)/k_BT\) be the local bending, \(N_A\) the acceptor density and \(\varepsilon_s\) the absolute permittivity of silicon. With Boltzmann statistics and fully ionized acceptors, Poisson's equation reads

\[
u''=\frac{e^2N_A}{\varepsilon_sk_BT}\left(\mathrm e^{u}-1\right).
\]

Multiply by \(u'\) and integrate from the bulk, where \(u=u'=0\):

\[
\tfrac12u'^2=\frac{e^2N_A}{\varepsilon_sk_BT}\left(\mathrm e^{u}-u-1\right).
\]

The surface charge density is \(\sigma=\varepsilon_s(k_BT/e)|u'|\), so

\[
\sigma^2=2\varepsilon_sk_BTN_A\left(\mathrm e^{u}-u-1\right),
\]

with \(u\) taken at the surface. This equation and the one for \(V\) are solved together numerically. For \(N_A=10^{18}\) cm⁻³ at 300 K, the bending is 0.1085 V at equal areas and 0.0615 V after the shrink. Fermi-Dirac statistics, which account for the high hole density, raise these to 0.1165 V and 0.0629 V for a rough valence-band density of states of \(3\times10^{19}\) cm⁻³; a value of \(1\times10^{19}\) cm⁻³ would give about 0.128 V and 0.065 V and lower the shares below by up to 0.005. Incomplete ionization of boron, with a binding energy of 30 to 45 meV, would raise the bending by 0.003 to 0.008 V and lower the shares by 0.002 to 0.004. The shares become

\[
\frac12\left(1-\frac{0.1165}{1.2}\right)=0.451,
\qquad
\frac56\left(1-\frac{0.0629}{1.2}\right)=0.790 .
\]

Two further corrections apply to the shrunken case, each taken alone:

- Quantum confinement keeps the holes away from the interface. An extra distance of 1 nm, a rough value, acts like \(1\times3.9/11.7=0.33\) nm of added oxide. It lowers \(c_M\), and the share becomes 0.816.
- Field lines leave the edges of the small ferroelectric. For a square 447 nm on a side, surrounded by SiO₂ and topped by 40 nm of gate metal, a two-dimensional field calculation without corner effects, in a region closed at 500 nm, adds 4.7 % to \(C_F\). The share becomes \(5/(5+1.047)=0.827\). In an open region, counting only the charge on the floating metal, the addition is about 4.2 % and the share rises by less than 0.001. The edges of the floating metal also send field lines to the silicon. For a metal 20 to 50 nm thick above a conducting silicon plane, this adds 3.1 to 3.5 % to \(C_M\). With both fringes taken in the open region the share is 0.832, so the two nearly cancel.

With bending, displacement and the fringing of the ferroelectric edges together (the fringing of the floating metal left out), the share after the shrink is 0.77, about 8 % below \(5/6\). At equal areas, with fringing left out, it is 0.43, about 15 % below \(1/2\). Both values inherit the uncertainty of the rough 1 nm distance: a self-consistent effective-mass treatment of the holes gives 0.75 to 0.77 and 0.41 to 0.43 for confinement masses between 0.2 and 1.1 electron masses, with the in-plane mass chosen to keep the density of states at \(3\times10^{19}\) cm⁻³; an isotropic mass of 0.2 gives 0.74 and 0.40. Shrinking the ferroelectric still raises its share, here by a factor of 1.8 instead of 1.67. The factor is larger because the shrink reduces the MOS voltage, and with it the loss to band bending; a lowered \(c_M\) also costs the equal-area stack relatively more. These numbers hold for accumulation only. A positive 1.2 V on the same p-type silicon depletes the surface, and band bending alone then gives shares of 0.27 and 0.71, a factor of 2.7; the bound of 2 belongs to the linear model.

## Beside a real gate stack

The parameters are round values in the regime of hafnium-zirconium-oxide ferroelectrics on silicon. The 20 nm film is thicker than the roughly 10 nm often used, the 2.6 nm oxide is thicker than the interfacial oxide of a scaled gate, and a 1 µm² gate is large for a scaled transistor. If the fringe capacitance per edge length stayed the same, its relative weight would grow inversely with the side of the ferroelectric. A thinner oxide would leak more and shorten the time for which the capacitive division holds. The assumption most seriously broken in a memory transistor is linearity, because such a device works by switching its polarization; one percent of the switching charge already moves the share by 0.03 after the shrink and by 0.09 at equal areas. A transistor swept through depletion also departs from the model, since \(c_M\) then falls below the oxide value and the ferroelectric share of a small voltage step falls with it. The numerical output below lists the main values for both areas. It does not include the partial-switching figures, the sensitivity ranges, the open-region and floating-metal fringes, the self-consistent hole values or the depletion case.

## Table of computed values

```
Inputs: gate 1.20 V, 300 K, pulse 1.0 us
Permittivities: FE 30.0, SiO2 3.9, Si 11.7
Thickness: FE 20.00 nm, SiO2 2.60 nm
Capacitance per area: FE 1.3281, MOS 1.3281 uF/cm2
Areas: MOS 1.00 um2, small FE 0.20 um2
Total C: MOS 13.281 fF, small FE 2.656 fF
FE share: equal areas 0.500000, FE shrunk 0.833333
FE share if MOS is shrunk instead: 0.166667
FE voltage: equal 0.6000 V, shrunk 1.0000 V, ratio 1.6667
MOS voltage: equal 0.6000 V, shrunk 0.2000 V, ratio 3.0000
Charge: equal 7.969 fC, shrunk 2.656 fC
FE charge density: equal 0.797, shrunk 1.328 uC/cm2
MOS charge density: equal 0.797, shrunk 0.266 uC/cm2
FE field: equal 0.300, shrunk 0.500 MV/cm
SiO2 field: equal 2.308, shrunk 0.769 MV/cm
Rough limits: coercive 1, FE breakdown 4, SiO2 breakdown 10 MV/cm
Silicon: acceptors 1.0e+18 cm-3, rough valence states 3.0e+19 cm-3
Band bending, Boltzmann: equal 0.1085 V, shrunk 0.0615 V
Share with bending, Boltzmann: equal 0.4548, shrunk 0.7906
Band bending, Fermi-Dirac: equal 0.1165 V, shrunk 0.0629 V
Share with bending, Fermi-Dirac: equal 0.4515, shrunk 0.7897
Hole displacement (rough) 1.0 nm: shrunk share 0.8159
Small FE side 447.2 nm, edge fringe / eps0: 7.87
Same edge fringe on the coarser grid: 7.91
Fringe adds 4.69 % to FE capacitance: shrunk share 0.8269
Combined share: equal (no fringe) 0.4257, shrunk 0.7661
Tunnel barrier (rough) 3.5 eV, oxide mass (rough) 0.4 m_e
Tunnel current: equal 6.09e-05, shrunk 1.57e-05 A/cm2
Metal drift in pulse: equal 2.29e-05 V, shrunk 9.83e-06 V
Time for 10 mV drift: equal 4.37e-04 s, shrunk 1.02e-03 s
Rough remanent polarization: 15 uC/cm2
1 % of switching charge: 0.30 uC/cm2, FE voltage drop 0.0376 V
Full switching charge: 30 uC/cm2, formal drop 3.765 V
```
